# Two elastic dephasing self-energies in a tight-binding wire

## Definitions

A wire of $N$ sites with spacing $a$ has one orbital per site, on-site energy $2t$ and hopping $-t$. Both leads continue the same chain, so without scattering the wire transmits perfectly. At energy $E$ above the band bottom the lead wave number $k$ (radians per site) obeys

$$E=2t(1-\cos k),\qquad v=2t\sin k .$$

Here $v$ is an energy; the group velocity is $av/\hbar$. Eliminating the leads adds $-te^{ik}$ to sites $1$ and $N$. Each contact therefore has broadening $-2\,\mathrm{Im}(-te^{ik})=v$. With $\Sigma_c$ for the contacts and $\Sigma$ for dephasing,

$$M=E-H-\Sigma_c,\qquad G=(M-\Sigma)^{-1},\qquad \mathcal A=i(G-G^\dagger).$$

The left lead is filled and the right lead empty. The electron correlation function is then

$$G^n=G\,(S+\Sigma^{in})\,G^\dagger,\qquad S_{ij}=v\,\delta_{i1}\delta_{j1},\qquad T_{\rm eff}=v\,G^n_{NN},$$

since carriers leave site $N$ into the empty lead at a rate set by $v$. In linear response at low temperature the resistance is $R=1/T_{\rm eff}$ in units of $h/2e^2=12.906$ kΩ, spin included.

Dephasing comes from a fluctuating site potential with covariance $D_{ij}$, real and symmetric, that exchanges no energy. In the self-consistent Born approximation

$$\Sigma_{ij}=D_{ij}G_{ij},\qquad \Sigma^{in}_{ij}=D_{ij}G^n_{ij}.$$

The two choices compared, at the same $D$, are $D_{ij}=D\delta_{ij}$ (site-diagonal) and $D_{ij}=D$ for every pair (fully correlated).

## What fails when only $\Sigma$ is kept

The naive scheme puts a damping term into $G$ and computes $v^2|G_{1N}|^2$. Damping removes carriers from the coherent wave, and nothing puts them back. In the example below, this coherent part is $1.4\times10^{-4}$ at 2000 nm, while the full site-diagonal transmission is $1/5.44=0.18$. The difference is carriers that were scattered and still arrived.

The cure is $\Sigma^{in}$ with the same $D_{ij}$. The net current from the dephasing process into the wire is

$$\sum_{ij}D_{ij}\left(G^n_{ij}\mathcal A_{ji}-\mathcal A_{ij}G^n_{ji}\right)=0,$$

because exchanging $i$ and $j$ in the second term reproduces the first. What enters on the left, $v(\mathcal A_{11}-G^n_{11})$, then equals $vG^n_{NN}$.

## The site-diagonal scheme

Write $n_i=G^n_{ii}$, $P_{ij}=|G_{ij}|^2$ and $s_i=v\delta_{i1}$. The scheme has two parts:

1. Iterate $\Sigma_i=DG_{ii}$ to convergence.
2. Solve the linear system $(1-DP)\,n=Ps$.

Step 2 is the diagonal of the equation for $G^n$. It is solvable for a simple reason. From $G-G^\dagger=G(G^{\dagger-1}-G^{-1})G^\dagger$ one finds $\mathcal A=G\Gamma G^\dagger$, where $\Gamma$ is the total broadening of contacts and dephasing. Its diagonal reads $\mathcal A_{ii}=\sum_jP_{ij}(\Gamma_{c,j}+D\mathcal A_{jj})$. Thus $DP$ maps the positive vector $\mathcal A_{ii}$ to a smaller one at every site, and its spectral radius is below one.

Step 1 converges in the example below even without mixing, but a mixing factor speeds it up in long wires. A small error obeys $\delta\Sigma_i\to D\sum_jG_{ij}^2\,\delta\Sigma_j$. For weak $D$ in a long wire, $G_{ij}\approx-(i/v)e^{i\kappa|i-j|}$, with $\kappa_i=\mathrm{Im}\,\kappa\approx D/v^2$ as derived below. An error with wave number $2k+\delta$ is then multiplied by about

$$\lambda=-\frac{D/v^2}{2\kappa_i+i\delta}=-\frac{1}{2}\,\frac{1}{1+i\delta/2\kappa_i}.$$

These values lie on a circle of centre $-1/4$ and radius $1/4$. Taking a fraction $0.8$ of each update gives the factor $0.2+0.8\lambda$, whose modulus is $0.2$ on the whole circle, while $|\lambda|$ itself reaches $1/2$. Away from the band centre, where the wave numbers $2k$ and $-2k$ coincide, convergence is then fast at any length, to this order in $D$.

## Why its resistance is linear

Far from the contacts $\Sigma_i=Dg_0$ is uniform. Insert $G_{ij}=g_0e^{i\kappa|i-j|}$ into

$$(E-2t-Dg_0)G_{ij}+t(G_{i+1,j}+G_{i-1,j})=\delta_{ij}.$$

For $i\ne j$ this gives $E-2t-Dg_0=-2t\cos\kappa$. For $i=j$ it gives $g_0(-2t\cos\kappa+2te^{i\kappa})=1$, hence

$$g_0=\frac{-i}{2t\sin\kappa},\qquad \kappa=\kappa_r+i\kappa_i,\quad\kappa_i>0 .$$

Let $\mathcal A_0=-2\,\mathrm{Im}\,g_0$ and $x=e^{-2\kappa_i}$. The dephasing broadening is $\Gamma_0=D\mathcal A_0$. The identity $\mathcal A=G\Gamma G^\dagger$ becomes $D\sum_j|G_{ij}|^2=1$, or

$$D|g_0|^2\,\frac{1+x}{1-x}=1 .$$

So a carrier re-emitted at $j$ is next scattered at $i$ with probability $D|g_0|^2x^{|i-j|}$. This is a random walk with exponentially distributed jumps.

Let $f_i=n_i/\mathcal A_{ii}$ be the occupation. Site $j$ emits $\Gamma_0f_j$, and site $i$ absorbs with broadening $\Gamma_0$, so the net flow from $j$ to $i$ is $\Gamma_0^2|G_{ij}|^2(f_j-f_i)$. A linear profile falling by $\sigma$ per site balances at every site, because the jumps are symmetric. Across a given bond there are $m$ pairs with separation $m$, each with occupation difference $m\sigma$. Therefore

$$T_{\rm eff}=\sigma\Gamma_0^2|g_0|^2\sum_{m\ge1}m^2x^m
=\sigma\Gamma_0^2|g_0|^2\frac{x(1+x)}{(1-x)^3}
=\sigma D\mathcal A_0^2\,\frac{x}{(1-x)^2}.$$

The last step uses the identity above and $\Gamma_0=D\mathcal A_0$. Since $(1-x)^2/x=4\sinh^2\kappa_i$, the resistance per site is

$$r=\frac{\sigma}{T_{\rm eff}}=\frac{4\sinh^2\kappa_i}{D\mathcal A_0^2}.$$

The imaginary part of $E-2t-Dg_0=-2t\cos\kappa$ is $D\mathcal A_0/2=2t\sin\kappa_r\sinh\kappa_i$. Substituting $\sinh\kappa_i=D\mathcal A_0/(4t\sin\kappa_r)$ gives

$$\boxed{\,r=\frac{D}{4t^2\sin^2\kappa_r}\,}$$

within this self-consistent Born model. For weak $D$, $\kappa_r\to k$ and $r\to D/v^2$. In the same limit $\mathcal A_0\to2/v$, so $\kappa_i\to D/v^2$.

The contact contribution also follows for weak $D$. Let $J_\pm$ be the right- and left-moving flows. Backscattering gives $dJ_+/dn=dJ_-/dn=-r(J_+-J_-)=-rT_{\rm eff}$. With $J_+(0)=1$ and $J_-(N)=0$, the right end requires $1-rNT_{\rm eff}=T_{\rm eff}$, so

$$R=1+Nr .$$

For stronger $D$ the intercept can differ from 1, while the slope remains $r$ once the wire is longer than the mean free path.

A strong case separates the full formula from its weak limit. For $t=1$, $E=0.5$, $D=0.3$, the slope computed between 60 and 100 sites is $0.15809$. The boxed formula gives $0.15809$, and $D/v^2$ gives $0.17143$.

## What fails if only phase was to be broken

The site-diagonal $\Sigma^{in}$ discards every $G^n_{ij}$ with $i\ne j$. A plane wave has $G^n_{ij}\propto e^{ik(i-j)}$, and these elements carry its direction. Re-emission from a single site goes equally to both sides. The scheme thus relaxes momentum as well as phase. Setting $D_{ij}=D$ gives $\Sigma^{in}=DG^n$, which copies the plane wave with its direction intact.

The weak-scattering limit shows the cause in one formula. A potential $u_n$ reflects with first-order amplitude of modulus $|\sum_nu_ne^{2ikn}|/v$. Averaging the square with covariance $D_{ij}$ gives

$$\langle\mathcal R\rangle=\frac1{v^2}\sum_{ij}D_{ij}e^{2ik(i-j)}=
\begin{cases}ND/v^2 & \text{site-diagonal}\\[2pt] \dfrac{D}{v^2}\dfrac{\sin^2Nk}{\sin^2k} & \text{fully correlated}\end{cases}$$

valid while $\langle\mathcal R\rangle\ll1$ and, in the correlated case, also $N\sqrt D\ll v$, so that the common potential hardly changes the phase accumulated along the wire. Where $\sin Nk$ is nearly zero, the correlated leading term almost vanishes and higher orders in $D$ set the small remainder. Longer correlated wires are treated exactly below. Independent sites add probabilities. A common potential adds amplitudes, which cancel except for what the two ends leave over.

## Solving the correlated equations

Now $(M-DG)G=1$. The plain iteration $G\leftarrow(M-DG)^{-1}$ runs into trouble in long wires. For an eigenvalue $m$ of $M$ it reads $g\leftarrow1/(m-Dg)$, with error factor $Dg^2$. The fixed points solve

$$Dg^2-mg+1=0 .$$

For real $|m|<2\sqrt D$ the roots are complex conjugates with product $1/D$, so $|Dg^2|=1$ and errors do not shrink. In the open wire each $m$ has a positive imaginary part, but these sum to the trace $v$ and average only $v/N$. The iteration slows as the wire grows.

The equation can instead be solved at once for each eigenvalue. Assume $M=V\,\mathrm{diag}(m)\,V^{-1}$ is diagonalizable. The root that decays as $1/m$ is

$$g(m)=\frac{m-q_m}{2D}=\frac{2}{m+q_m},\qquad q_m=\sqrt{m-2\sqrt D}\,\sqrt{m+2\sqrt D},$$

with principal square roots; the second form avoids cancellation at large $m$. Then $G=V\,\mathrm{diag}(g)\,V^{-1}$. Write $G^n=VKV^\dagger$ and $S=VS'V^\dagger$. The equation $G^n=G(S+DG^n)G^\dagger$ becomes $K_{mn}=g_mg_n^*(S'_{mn}+DK_{mn})$, so

$$K_{mn}=\frac{g_mg_n^*}{1-Dg_mg_n^*}\,S'_{mn}.$$

No iteration remains. The cost is one diagonalization and a few matrix products.

## The correlated self-energy is a rigid shift

The function $g$ is analytic off the cut $|m|<2\sqrt D$, and just above the cut $\mathrm{Im}\,g=-\sqrt{4D-u^2}/(2D)$ at $m=u+i0$. Cauchy's formula then gives

$$g(m)=\int\frac{\rho(u)}{m-u}\,du,\qquad \rho(u)=\frac{\sqrt{4D-u^2}}{2\pi D},$$

a semicircular density of variance $D$. By partial fractions

$$\int\frac{\rho(u)\,du}{(m-u)(n^*-u)}=\frac{g_n^*-g_m}{m-n^*}.$$

The quadratic equation gives $m=Dg_m+1/g_m$, hence

$$m-n^*=D(g_m-g_n^*)+\frac1{g_m}-\frac1{g_n^*}=(g_n^*-g_m)\left(\frac1{g_mg_n^*}-D\right).$$

The ratio is the kernel of $K$. Therefore

$$G^n=\int\rho(u)\,(M-u)^{-1}S\,(M-u)^{-1\dagger}du,\qquad T_{\rm eff}=\langle T(u)\rangle,$$

where $T(u)$ is the coherent transmission when the whole wire is raised by $u$ against its leads. This is an identity of the self-consistent Born equations, with no expansion in $D$.

To find $T(u)$, let $E-u=2t(1-\cos q)$, so $\cos q-\cos k=u/2t$. Put $s_j=\sin(jq)/\sin q$ and take the outgoing wave $\psi_N=1$, $\psi_{N+1}=e^{ik}$. Inside the wire $\psi_{N-j}=s_{j+1}-s_je^{ik}$. At the left end $\psi_0=\alpha+\beta$ and $\psi_1=\alpha e^{ik}+\beta e^{-ik}$, so the incoming amplitude is

$$\alpha=\frac{\psi_1-\psi_0e^{-ik}}{2i\sin k}
=\frac{s_N(1-\cos k\cos q)+i\sin k\cos Nq}{i\sin k},$$

using $s_{N+1}+s_{N-1}=2s_N\cos q$ and $s_{N+1}-s_{N-1}=2\cos Nq$. Since $(1-\cos k\cos q)^2-\sin^2k\sin^2q=(\cos k-\cos q)^2$,

$$\frac1{T(u)}=|\alpha|^2=1+b\sin^2Nq,\qquad b=\frac{u^2}{4t^2\sin^2k\,\sin^2q}.$$

Let all shifts leave the wire conducting: $2\sqrt D<\min(E,4t-E)$. The function $1/T$ is convex, so $1/\langle T\rangle\le\langle1/T\rangle$ and

$$0\le R-1\le\langle b\rangle\qquad\text{for every }N.$$

With $4t^2\sin^2q=(E-u)(4t-E+u)$ and $u^2/(c-u)=-u-c+c^2/(c-u)$, the average is

$$\langle b\rangle=\frac{F(E)+F(4t-E)}{4t\sin^2k},\qquad F(c)=c^2g(c)-c .$$

For weak $D$, $F\approx D/c$ and $\langle b\rangle\approx D/(4t^2\sin^4k)$.

In a long wire, $N\gg v/\sqrt D$, the phase $Nq$ turns many times across the semicircle. Averaging $1/(1+b\sin^2\varphi)$ over $\varphi$ gives

$$R\to\frac1{\langle(1+b)^{-1/2}\rangle},\qquad R-1\approx\frac{D}{8t^2\sin^4k}\quad(\text{weak }D).$$

The length has dropped out. The added resistance is small compared with the ballistic value when $D\ll4t^2\sin^4k$. If $2\sqrt D$ exceeds $E$, some shifts lift the band bottom above $E$ and their transmission dies out with length. The remaining shifts still give a finite limiting resistance, but it need no longer be close to 1.

## Worked example

Take $a=5$ nm, mass $0.067\,m_e$, $E=10$ meV and $\sqrt D=3$ meV. Then $t=\hbar^2/(2m^*a^2)=22.75$ meV, $k=0.676$ and $v=28.46$ meV. The weak estimate is $D/v^2=9/28.46^2=0.01111$ per site, and the full formula also gives $r=0.01111$ to these digits. The mean free path for backscattering, which is half of all scattering, is $a/r=450$ nm, and the added resistance is $12.906\times0.01111/5$ nm $=28.7$ kΩ/µm.

| Length (nm) | $R$, site-diagonal | $R$, correlated |
|---|---|---|
| 50 | 1.111 | 1.0253 |
| 250 | 1.555 | 1.0163 |
| 500 | 2.111 | 1.0163 |
| 1000 | 3.221 | 1.0164 |
| 2000 | 5.443 | 1.0164 |

The site-diagonal column follows $1+Nr$; at 2000 nm, $1+400\times0.01111=5.44$. The correlated column settles at the long-wire limit $1.0164$. The weak estimate of the excess is $0.0142$, lower than $0.0164$ because $2\sqrt D=6$ meV is not small beside $E$. At 50 nm the phases are not yet averaged, and the excess $0.025$ lies above the limit but below the bound $0.034$. At 2000 nm the resistances are 70.2 and 13.1 kΩ, the latter only 0.2 kΩ above the ballistic value.

These digits belong to the 5 nm lattice. On a 1.25 nm mesh, with $D$ kept for the rigid shift and $Da$ kept for site-diagonal dephasing, the correlated $R$ at 2000 nm is 1.0135 and the site-diagonal resistance is 25.7 kΩ/µm. These still move slightly: halving the mesh again gives a correlated $R$ of 1.0134, and the weak-scattering resistance for a parabolic band is 25.5 kΩ/µm. The semicircle also matters slightly: a static rigid shift with a Gaussian distribution of the same variance gives $R=1.0181$ at 2000 nm on the 5 nm lattice.

The occupation shows where the resistance sits. In the middle of the 2000 nm wire it falls by $2.04\times10^{-3}$ per site for site-diagonal dephasing, equal to $rT_{\rm eff}=0.01111/5.443$. In the correlated case no steady gradient is resolved: more than 50 sites from either end the occupation only ripples by up to about $10^{-3}$ (near the ends by up to $0.03$), and a slope fitted there over 100 sites or more is of order $10^{-7}$ per site or less, with a sign that depends on the fitting window. The small excess belongs to the mismatch at the ends.

The comparison holds $D$ and $a$ fixed. Since $r/a=Da/(av)^2$, refining the mesh at fixed resistivity requires $Da$ to stay fixed for site-diagonal dephasing. A rigid shift instead keeps $D$ itself.

## Beside a real wire

The mass, filling and temperature (4.2 K) are roughly those of a GaAs wire with one occupied subband; the scattering strength is a free choice, and clean wires can have longer mean free paths. For the site-diagonal result, one serious assumption is the loss of interference between scattering events. If the same site potential were static, the typical resistance at 2000 nm, $\exp\langle\ln(1/T)\rangle$, would be roughly 80 to 90 (a sampled estimate) instead of 5.4, because the waves localize. A potential that changes within roughly the scattering time, 1.04 ps, erases most of that interference: in sampled simulations at 2000 nm the mean transmission is about 0.09 for a static potential and about 0.18 for a correlation time of 1.04 ps, against 0.18 in the Born scheme. Such a change implies energy exchange of order $\hbar/(1.04\text{ ps})=0.63$ meV, above $k_BT=0.36$ meV, so "elastic" is strained at that rate; with a correlation time of 10.4 ps the exchange is only about 0.06 meV, and the sampled mean transmission, roughly 0.14 to 0.17, lies between the static and Born values, nearer the Born one. Backscattering by an acoustic phonon would exchange about 0.9 meV for a rough sound speed of 5 km/s. The Coulomb strength $e^2/(4\pi\epsilon\hbar\times\text{velocity})$ is 0.78 with a rough dielectric constant of 12.9; interactions are not weak, and this model cannot say how far they move $R$.

The other estimates are smaller. The lattice dispersion raises $r$ by 12% over a parabolic band, band nonparabolicity lowers $v^2$ by about 2% if energy is counted from the bulk band edge (about 3% to 7% once a confinement energy of 10 to 40 meV is added), and thermal smearing changes the site-diagonal conductance at 2000 nm by 0.1%. A next subband 10 meV above $E$ is thermally empty; if coupled as strongly as the first, it shifts the level by about 0.3 meV for a site-diagonal potential and 0.45 meV for a rigid one. These numbers therefore compare two self-energies and do not predict a measured resistance. The numerical output below gives the remaining digits.

## Computed results

```
inputs: mass 0.067 m_e, spacing 5.0 nm, E 10.0 meV, sqrt(D) 3.0 meV
hopping t = 22.746 meV; k = 0.6758 rad per site; v = 28.458 meV
D = 9.00 meV^2; resistance unit h/(2e^2) = 12.9064 kOhm
kappa = 0.67607 + 0.011104 i rad per site
scattering rate as energy = 0.6322 meV
lifetime = 1.041 ps
Ward sum = 1.0000000000 (dimensionless)
r formula = 0.011107, weak-D value D/v^2 = 0.011113 per site
r from lengths 1000 and 2000 nm = 0.011107 per site
mean free path a/r = 450.2 nm
resistance per length = 28.67 kOhm/um
intercept c0 = 0.99984 h/(2e^2)
length nm | site-diagonal R, correlated R in h/(2e^2) | both in kOhm
     50 | 1.11098, 1.02525 | 14.339, 13.232
    100 | 1.22196, 1.01404 | 15.771, 13.088
    250 | 1.55519, 1.01633 | 20.072, 13.117
    500 | 2.11052, 1.01625 | 27.239, 13.116
   1000 | 3.22121, 1.01639 | 41.574, 13.118
   2000 | 5.44257, 1.01636 | 70.244, 13.117
correlated slope, 1000 to 2000 nm = -1.57e-07 per site
bound on correlated R-1 = 0.03434 h/(2e^2)
long-wire limit of correlated R-1 = 0.01637 h/(2e^2)
its weak-D estimate = 0.01420 h/(2e^2)
coherent part of site-diagonal T at 2000 nm = 1.388e-04
coherent decay 1000 to 2000 nm: 0.01178, formula 0.01178
occupation gradient, site-diagonal = -2.0407e-03 per site
same from -r*T_eff = -2.0407e-03 per site
occupation gradient, correlated = -1.44e-07 per site
strong test (t=1, E=0.5, D=0.3): slope 0.158088 per site
  formula 0.158088, Born 0.171429 per site
neglected effects, at 2000 nm where length matters:
static disorder: mean ln(1/T) = 4.488 (dimensionless)
static disorder: typical 1/T = 88.9 h/(2e^2)
kT at 4.2 K = 0.3619 meV
thermal change of conductance = -0.092 %
next subband 10.0 meV above E: Boltzmann factor 1.0e-12
virtual level shift from next subband = 0.283 meV
acoustic phonon energy for backscattering = 0.890 meV
lattice dispersion: excess of r over parabolic = 12.3 %
band nonparabolicity, order of change in v^2 = 2.0 %
Coulomb strength e^2/(4 pi eps hbar velocity) = 0.78
```
